# Relativistic Shifts of Alkali Valence Levels from Fermi-Segrè Normalization: verification in Python

```python
"""
Result under test: a penetrating valence level E = -1/(2 nu^2) of a neutral
atom has, in a fixed central potential, the fractional relativistic shift
    dE/E ~ (Z alpha)^2 / (nu k),    k = j + 1/2,
and not the shift of a hydrogen-like atom with a screened charge.
Semiclassically, screening removes a fraction of about k L of this shift
(the computed p1/2 shifts fall below the estimate by more than that), with
    L = 1/(4 pi Z^2) * integral of (2Z/r)^(3/2) - (-2V)^(3/2) over r.
Z: nuclear charge; alpha: fine-structure constant; c = 1/alpha;
nu: effective quantum number; kappa: Dirac angular quantum number;
P, Q: large and small radial functions; V: potential energy.
Atoms: Hartree-Fock-Slater, full Slater exchange, Latter tail, point nucleus.
Atomic units inside the program, eV and angstrom in the printed energies
and lengths.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.interpolate import BSpline
from scipy.linalg import eigh
from scipy.special import jv

ALPHA = const.fine_structure
C = 1.0 / ALPHA
EV = const.physical_constants["Hartree energy in eV"][0]
ANGSTROM = const.physical_constants["Bohr radius"][0] * 1e10
R_BOX = 80.0
DEGREE = 7


class RadialBasis:
    """B-splines on a graded radial mesh with Gauss-Legendre points."""

    def __init__(self, Z):
        self.Z = Z
        inner = np.geomspace(0.005 / Z, 5.0 / Z, 25)
        outer = np.geomspace(5.0 / Z, R_BOX, 31)[1:]
        breaks = np.concatenate(([0.0], inner, outer))
        knots = np.concatenate((np.zeros(DEGREE), breaks,
                                np.full(DEGREE, breaks[-1])))
        x, w = np.polynomial.legendre.leggauss(9)
        half = np.diff(breaks) / 2
        middle = (breaks[1:] + breaks[:-1]) / 2
        self.r = (middle[:, None] + half[:, None] * x).ravel()
        self.w = (half[:, None] * w).ravel()
        count = len(knots) - DEGREE - 1
        spline = BSpline(knots, np.eye(count), DEGREE)
        self.B = spline(self.r)
        self.dB = spline(self.r, 1)
        self.slope_at_zero = np.ravel(spline(0.0, 1))

    def first(self, l):
        # s functions start as r; for l > 0 the basis starts as r^2
        return 1 if l == 0 else 2

    def overlap(self, f, g, weight=1.0):
        return f.T @ ((self.w * weight)[:, None] * g)


def schrodinger(basis, V, l, states=10):
    """Lowest levels, with P, P' on the mesh and P'(0)."""
    s = slice(basis.first(l), -1)
    b, db = basis.B[:, s], basis.dB[:, s]
    d = db - (l + 1) * b / basis.r[:, None]
    S = basis.overlap(b, b)
    H = 0.5 * basis.overlap(d, d) + basis.overlap(b, b, V)
    # the inverted problem keeps full accuracy for weakly bound levels
    shift = 0.6 * basis.Z**2 + 1.0
    mu, vec = eigh(S, H + shift * S)
    mu, vec = mu[::-1][:states], vec[:, ::-1][:, :states]
    vec = vec / np.sqrt(mu)
    return (1 / mu - shift, b @ vec, db @ vec,
            basis.slope_at_zero[s] @ vec)


def dirac(basis, V, kappa, states=10):
    """Lowest electron levels, with P and Q, in a kinetically balanced basis."""
    l = kappa if kappa > 0 else -kappa - 1
    s = slice(basis.first(l), -1)
    b = basis.B[:, s]
    d = basis.dB[:, s] + kappa * b / basis.r[:, None]
    n = b.shape[1]
    T = 0.5 * basis.overlap(d, d)
    zero = np.zeros((n, n))
    H = np.block([[basis.overlap(b, b, V), T],
                  [T, basis.overlap(d, d, V) / (4 * C**2) - T]])
    S = np.block([[basis.overlap(b, b), zero],
                  [zero, T / (2 * C**2)]])
    energy, vec = eigh(H, S)
    energy, vec = energy[n:n + states], vec[:, n:n + states]
    return energy, b @ vec[:n], d @ vec[n:] / (2 * C)


def slater_potential(basis, density):
    """Nuclear, Hartree and Slater potential from the radial density."""
    r, Z = basis.r, basis.Z
    b, db = basis.B[:, 1:-1], basis.dB[:, 1:-1]
    source = b.T @ (basis.w * density / r)
    U = Z * r / R_BOX + b @ np.linalg.solve(basis.overlap(db, db), source)
    number_density = density / (4 * np.pi * r**2)
    exchange = -1.5 * (3 * number_density / np.pi) ** (1 / 3)
    return np.minimum((U - Z) / r + exchange, -1 / r)


def electron_density(basis, V, shells, relativistic):
    """shells[l] = number of occupied shells; the last s shell holds one."""
    rho = np.zeros_like(basis.r)
    for l, number in enumerate(shells):
        if relativistic:
            kappas = [-(l + 1)] + ([l] if l > 0 else [])
            parts = []
            for kappa in kappas:
                _, P, Q = dirac(basis, V, kappa, number)
                parts.append((2.0 * abs(kappa), P**2 + Q**2))
        else:
            parts = [(4.0 * l + 2, schrodinger(basis, V, l, number)[1]**2)]
        for full, squares in parts:
            occupation = np.full(number, full)
            if l == 0:
                occupation[-1] = 1.0
            rho += squares @ occupation
    return rho


def self_consistent(basis, shells, relativistic, V=None):
    """Anderson-accelerated iteration of r V."""
    r, Z = basis.r, basis.Z
    if V is None:
        V = -(1 + (Z - 1) / (1 + 0.6057 * Z ** (1 / 3) * r) ** 2) / r
    y = r * V
    inputs, residuals = [], []
    for _ in range(100):
        rho = electron_density(basis, y / r, shells, relativistic)
        f = r * slater_potential(basis, rho) - y
        if np.max(np.abs(f)) < 3e-9 * Z**2:
            return y / r
        step, rest = y.copy(), f.copy()
        if inputs:
            dF = np.array([f - old for old in residuals]).T
            dY = np.array([y - old for old in inputs]).T
            theta = np.linalg.lstsq(dF, f, rcond=1e-10)[0]
            step, rest = y - dY @ theta, f - dF @ theta
        inputs, residuals = (inputs + [y])[-5:], (residuals + [f])[-5:]
        y = step + 0.4 * rest
    raise AssertionError("self-consistent field did not converge")


def first_order(basis, V, E, P, dP, kappa):
    """First-order relativistic shift and its share from r < 5/Z."""
    small = dP + kappa * P / basis.r
    part = -basis.w * (E - V) * small**2 / (4 * C**2)
    return part.sum(), part[basis.r < 5 / basis.Z].sum() / part.sum()


def screening_loss(basis, V):
    """L: semiclassical fraction of the shift lost to screening for k = 1."""
    Z = basis.Z
    lost = (2 * Z / basis.r)**1.5 - (-2 * V)**1.5
    beyond_box = 2 * ((2 * Z)**1.5 - 2**1.5) / np.sqrt(R_BOX)
    return (basis.w @ lost + beyond_box) / (4 * np.pi * Z**2)


def p_ratio(L):
    """Expected shift of p3/2 divided by shift of p1/2."""
    return (1 - 2 * L) / (2 * (1 - L))


def sommerfeld(Z, n, k):
    """Exact Dirac-Coulomb level without the rest energy."""
    za = Z * ALPHA
    defect = za**2 / (k + np.sqrt(k**2 - za**2))
    u = (za / (n - defect)) ** 2
    return -C**2 * u / (np.sqrt(1 + u) * (1 + np.sqrt(1 + u)))


# --- solver against exact hydrogen-like levels
for Z in (3, 55, 87):
    basis = RadialBasis(Z)
    V = -Z / basis.r
    levels = schrodinger(basis, V, 0)[0]
    for n in (1, 2):
        assert abs(levels[n - 1] / (-Z**2 / (2 * n**2)) - 1) < 1e-7
    for kappa, index, n in ((-1, 0, 1), (-1, 1, 2), (1, 0, 2), (-2, 0, 2)):
        exact = sommerfeld(Z, n, abs(kappa))
        assert abs(dirac(basis, V, kappa)[0][index] / exact - 1) < 1e-5

# --- inner integral of J_{2k}^2/x, with the tail 1/(pi X) added
x = np.linspace(1e-8, 1000.0, 200001)
bessel = {}
for k in (1, 2):
    bessel[k] = simpson(jv(2 * k, x)**2 / x, x=x) + 1 / (np.pi * x[-1])
    assert abs(bessel[k] * 4 * k - 1) < 1e-4

# --- high hydrogen levels, where inner and outer charge are both 1
for k in (1, 2):
    n = 200
    fraction = sommerfeld(1, n, k) / (-1 / (2 * n**2)) - 1
    assert abs(fraction * n * k / ALPHA**2 - 1) < 0.01

# --- model with Z = 55 and screening length a: approach to the bare limit
model = []
basis = RadialBasis(55)
for a in (0.25, 0.5, 1.0):
    V = -(1 + 54 * np.exp(-basis.r / a)) / basis.r
    E, P, dP, _ = schrodinger(basis, V, 1, 20)
    i = int(np.argmax(E > -1 / 8))      # first p level with nu > 2
    shifts = [first_order(basis, V, E[i], P[:, i], dP[:, i], kappa)[0]
              for kappa in (1, -2)]
    model.append((a, screening_loss(basis, V), shifts[1] / shifts[0]))
assert model[0][2] < model[1][2] < model[2][2] < 0.5
assert abs(model[2][2] - p_ratio(model[2][1])) < 0.05

# --- the alkali atoms
ATOMS = {"Li": (3, (2,)), "Na": (11, (3, 1)), "K": (19, (4, 2)),
         "Rb": (37, (5, 3, 1)), "Cs": (55, (6, 4, 2)),
         "Fr": (87, (7, 5, 3, 1))}
result = {}
for name, (Z, shells) in ATOMS.items():
    basis = RadialBasis(Z)
    V = self_consistent(basis, shells, False)
    V_rel = self_consistent(basis, shells, True, V)
    n = shells[0]
    E, P, dP, slope = schrodinger(basis, V, 0)
    nu = np.array([1 / np.sqrt(-2 * E[i]) for i in range(n - 1, n + 2)])
    defects = n + np.arange(3) - nu
    d_defect = (defects[1] - defects[0]) / (E[n] - E[n - 1])
    dnu_dn = 1 / (1 + d_defect / nu[0]**3)
    Ev = E[n - 1]
    shift, inside = first_order(basis, V, Ev, P[:, n - 1], dP[:, n - 1], -1)
    E_direct = dirac(basis, V, -1)[0][n - 1]
    E_relaxed = dirac(basis, V_rel, -1)[0][n - 1]
    screened = n / nu[0]
    data = dict(Z=Z, n=n, E=Ev, nu=nu[0], dnu=dnu_dn,
                law=(Z * ALPHA)**2 / nu[0], first=shift / Ev,
                direct=E_direct / Ev - 1, relaxed=E_relaxed / Ev - 1,
                E_direct=E_direct, E_relaxed=E_relaxed, inside=inside,
                density=slope[n - 1]**2 * nu[0]**3 / (4 * Z * dnu_dn),
                Zs=screened, L=screening_loss(basis, V),
                wrong=(screened * ALPHA)**2 / n * (1 - 3 / (4 * n)))
    # higher s levels in the same potential
    data["series"] = []
    for i in range(3):
        j = n - 1 + i
        s = first_order(basis, V, E[j], P[:, j], dP[:, j], -1)[0]
        data["series"].append((n + i, nu[i], s / E[j],
                               s / E[j] * nu[i] / (Z * ALPHA)**2))
    # lowest valence p level in the same potential
    index = shells[1] if len(shells) > 1 else 0
    Ep, Pp, dPp, _ = schrodinger(basis, V, 1)
    Ep, Pp, dPp = Ep[index], Pp[:, index], dPp[:, index]
    data["nu_p"] = 1 / np.sqrt(-2 * Ep)
    for k, kappa in ((1, 1), (2, -2)):
        s = first_order(basis, V, Ep, Pp, dPp, kappa)[0]
        data["p%d" % k] = s / Ep
        data["p%d_dirac" % k] = dirac(basis, V, kappa)[0][index] / Ep - 1
        data["p%d_law" % k] = (Z * ALPHA)**2 / (data["nu_p"] * k)
    result[name] = data

# --- tests on the computed atoms
for name, a in result.items():
    # first-order integral against the Dirac eigenvalue, same potential
    higher_orders = 2 * (a["Z"] * ALPHA)**2 + 5e-3
    assert abs(a["direct"] / a["first"] - 1) < higher_orders
    if a["Z"] >= 11:
        assert abs(a["p1_dirac"] / a["p1"] - 1) < higher_orders
        assert abs(a["p2_dirac"] / a["p2"] - 1) < higher_orders
        assert 0.4 < a["first"] / a["law"] < 1.4
        assert 0.5 < a["density"] < 1.3
        assert a["inside"] > 0.7
        assert a["first"] / a["wrong"] > 20
    if a["Z"] >= 37:
        assert 0.1 < a["relaxed"] / a["law"] < 1.5
        # semiclassical loss, useful only while 2 L is well below 1
        assert abs(a["p2"] / a["p1"] - p_ratio(a["L"])) < 0.1
heavy = [a for a in result.values() if a["Z"] >= 11]
log_Z = np.log([a["Z"] for a in heavy])
scaled = np.array([a["first"] * a["nu"] for a in heavy])
factor = np.array([a["dnu"] * (1 - a["L"]) for a in heavy])
power = np.polyfit(log_Z, np.log(scaled), 1)[0]
power_corrected = np.polyfit(log_Z, np.log(scaled / factor), 1)[0]
power_wrong = np.polyfit(log_Z, np.log([a["wrong"] for a in heavy]), 1)[0]
# the loss L falls with Z and so raises the uncorrected power above 2
assert abs(power - 2) < 0.4
assert abs(power_corrected - 2) < 0.25
series = result["Cs"]["series"]
assert abs(series[2][3] / series[1][3] - 1) < 0.1

# --- printed numbers
print(f"alpha = {ALPHA:.7f}; hartree = {EV:.5f} eV")
print(f"Bessel integral: k=1 {bessel[1]:.5f}, k=2 {bessel[2]:.5f}")
print("Valence s level, nonrelativistic: E (eV), nu, dnu/dn, 5/Z (angstrom)")
for name, a in result.items():
    print(f"{name} {a['n']}s Z={a['Z']}: {a['E']*EV:.4f}, {a['nu']:.4f}, "
          f"{a['dnu']:.3f}, {5/a['Z']*ANGSTROM:.4f}")
print("Shift/E in percent: estimate, first order, Dirac fixed V, relaxed")
for name, a in result.items():
    print(f"{name}: {100*a['law']:.4f}, {100*a['first']:.4f}, "
          f"{100*a['direct']:.4f}, {100*a['relaxed']:.4f}")
print("Ratios to the estimate: first order, Dirac fixed V, relaxed")
for name, a in result.items():
    print(f"{name}: {a['first']/a['law']:.3f}, {a['direct']/a['law']:.3f}, "
          f"{a['relaxed']/a['law']:.3f}")
print("Density at nucleus/Fermi-Segre; shift from r<5/Z (percent); loss L")
for name, a in result.items():
    print(f"{name}: {a['density']:.3f}; {100*a['inside']:.1f}; {a['L']:.3f}")
print("Screened charge n/nu; its shift/E (percent); first order/screened")
for name, a in result.items():
    print(f"{name}: {a['Zs']:.3f}; {100*a['wrong']:.5f}; "
          f"{a['first']/a['wrong']:.1f}")
print(f"Power of Z, Na to Fr: nu*shift/E {power:.3f}; "
      f"screened formula {power_wrong:.3f}")
print(f"Power of Z corrected for L and dnu/dn: {power_corrected:.3f}")
print("p: nu; first order/estimate p1/2, p3/2; p3/2 / p1/2; same from L")
for name, a in result.items():
    expected = f"{p_ratio(a['L']):.3f}" if a["Z"] >= 37 else "not used"
    print(f"{name}: {a['nu_p']:.4f}; {a['p1']/a['p1_law']:.3f}, "
          f"{a['p2']/a['p2_law']:.3f}; {a['p2']/a['p1']:.3f}; {expected}")
print("Model Z=55: screening length (angstrom), L, p3/2 / p1/2, from L")
for a, L, ratio in model:
    print(f"{a*ANGSTROM:.4f}, {L:.3f}, {ratio:.3f}, {p_ratio(L):.3f}")
print("Cs s series: nu, first-order shift/E (percent), ratio to estimate")
for n, nu, fraction, ratio in series:
    print(f"{n}s: {nu:.4f}, {100*fraction:.4f}, {ratio:.3f}")
cs = result["Cs"]
print(f"Cs: Z alpha = {55*ALPHA:.5f}, squared = {(55*ALPHA)**2:.5f}")
print(f"Cs 6s estimated shift = {cs['law']*cs['E']*EV:.4f} eV")
print(f"Cs 6s Dirac shift, fixed V = {(cs['E_direct']-cs['E'])*EV:.4f} eV")
print(f"Cs 6s relaxed shift = {(cs['E_relaxed']-cs['E'])*EV:.4f} eV")
print("finished without a failed check")
```

Output:

```
alpha = 0.0072974; hartree = 27.21139 eV
Bessel integral: k=1 0.25000, k=2 0.12500
Valence s level, nonrelativistic: E (eV), nu, dnu/dn, 5/Z (angstrom)
Li 2s Z=3: -5.4950, 1.5735, 1.011, 0.8820
Na 3s Z=11: -5.1413, 1.6268, 1.017, 0.2405
K 4s Z=19: -4.1996, 1.7999, 1.025, 0.1393
Rb 5s Z=37: -3.9543, 1.8549, 1.030, 0.0715
Cs 6s Z=55: -3.5674, 1.9529, 1.035, 0.0481
Fr 7s Z=87: -3.4140, 1.9963, 1.038, 0.0304
Shift/E in percent: estimate, first order, Dirac fixed V, relaxed
Li: 0.0305, 0.0120, 0.0120, 0.0092
Na: 0.3961, 0.2129, 0.2140, 0.1348
K: 1.0680, 0.6844, 0.6959, 0.3825
Rb: 3.9301, 2.9131, 3.1246, 1.5857
Cs: 8.2484, 6.6024, 7.8026, 3.6175
Fr: 20.1903, 17.3235, 28.4799, 11.3887
Ratios to the estimate: first order, Dirac fixed V, relaxed
Li: 0.394, 0.394, 0.301
Na: 0.538, 0.540, 0.340
K: 0.641, 0.652, 0.358
Rb: 0.741, 0.795, 0.403
Cs: 0.800, 0.946, 0.439
Fr: 0.858, 1.411, 0.564
Density at nucleus/Fermi-Segre; shift from r<5/Z (percent); loss L
Li: 0.869; 99.7; 0.498
Na: 0.921; 97.7; 0.428
K: 0.981; 95.3; 0.367
Rb: 1.038; 93.7; 0.310
Cs: 1.061; 92.3; 0.274
Fr: 1.086; 91.1; 0.241
Screened charge n/nu; its shift/E (percent); first order/screened
Li: 1.271; 0.00269; 4.5
Na: 1.844; 0.00453; 47.0
K: 2.222; 0.00534; 128.1
Rb: 2.696; 0.00658; 442.9
Cs: 3.072; 0.00733; 900.7
Fr: 3.506; 0.00835; 2074.3
Power of Z, Na to Fr: nu*shift/E 2.224; screened formula 0.297
Power of Z corrected for L and dnu/dn: 2.079
p: nu; first order/estimate p1/2, p3/2; p3/2 / p1/2; same from L
Li: 1.9581; 0.195, 0.055; 0.141; not used
Na: 2.1128; 0.330, 0.136; 0.207; not used
K: 2.2500; 0.426, 0.228; 0.267; not used
Rb: 2.3149; 0.494, 0.305; 0.309; 0.276
Cs: 2.3918; 0.547, 0.367; 0.336; 0.311
Fr: 2.4336; 0.588, 0.421; 0.358; 0.342
Model Z=55: screening length (angstrom), L, p3/2 / p1/2, from L
0.1323, 0.260, 0.337, 0.324
0.2646, 0.184, 0.391, 0.387
0.5292, 0.130, 0.426, 0.425
Cs s series: nu, first-order shift/E (percent), ratio to estimate
6s: 1.9529, 6.6024, 0.800
7s: 2.9716, 4.2775, 0.789
8s: 3.9779, 3.1819, 0.786
Cs: Z alpha = 0.40135, squared = 0.16109
Cs 6s estimated shift = -0.2943 eV
Cs 6s Dirac shift, fixed V = -0.2783 eV
Cs 6s relaxed shift = -0.1291 eV
finished without a failed check
```
